# Why a trace of dopant lowers a regular solution's free energy

## One atom, many places

Take a crystal with $N$ equivalent sites, all filled by host atoms, and a separate piece of pure dopant. Move one dopant atom into the crystal. Let this cost an energy $\Omega>0$, the same on every site. On energy alone the atom should stay out.

At temperature $T$, however, the atom may sit on any of $N$ sites. Each arrangement has the Boltzmann weight $e^{-\Omega/kT}$, so the sum over arrangements is $Z=Ne^{-\Omega/kT}$, and the free energy changes by

$$\Delta F_1=-kT\ln Z=\Omega-kT\ln N .$$

The cost $\Omega$ is fixed, while $kT\ln N$ grows without limit as the crystal grows. For any finite $\Omega$ and any $T>0$, a crystal with $N>e^{\Omega/kT}$ sites lowers its free energy by taking in the atom. In a large crystal one atom is a vanishing fraction of the sites. This suggests the rule derived below: at any $T>0$, a small enough trace of dopant lowers the free energy, however large its finite cost per atom.

"Lowers" here means relative to the separate pure phases. The rule does not say that much dopant dissolves, or that the atom has time to get in. Both matter in a gate stack and are sized below.

## The model

Let $n$ of the $N$ sites hold dopant (B) and the rest host (A), with $x=n/N$. Each site has $z$ neighbours, and neighbouring pairs have bond energies $e_{AA}$, $e_{BB}$ and $e_{AB}$. Temperature and pressure are fixed. Volume changes are taken to be absorbed in the energies, so the free energy is the Gibbs one.

Count bond ends. Every A site has $z$ of them, and so has every B site:

$$2N_{AA}+N_{AB}=z(N-n),\qquad 2N_{BB}+N_{AB}=zn .$$

Solve for $N_{AA}$ and $N_{BB}$ and insert them into the total energy:

$$E=\frac{z(N-n)}{2}e_{AA}+\frac{zn}{2}e_{BB}+N_{AB}\left[e_{AB}-\frac{e_{AA}+e_{BB}}{2}\right].$$

The first two terms are the energies of the pure phases. The last is the mixing energy.

Now place the dopants at random. A given bond has A at one end and B at the other with probability $2\,\frac nN\,\frac{N-n}{N-1}$, the factor 2 covering the two orders. There are $zN/2$ bonds, so the mean number of unlike bonds is $zn(N-n)/(N-1)$. With $\Omega=z[e_{AB}-(e_{AA}+e_{BB})/2]$ the mean mixing energy is

$$\Delta E=\Omega\,\frac{n(N-n)}{N-1}.$$

For $n=1$ this is $\Omega$, the cost of one isolated dopant. For large $N$ it is $\Omega x(1-x)$ per site.

The entropy of random placement is $k\ln\binom Nn$. Stirling's formula, $\ln m!\approx m\ln m-m$, gives

$$\ln\binom Nn\approx N\ln N-n\ln n-(N-n)\ln(N-n),$$

because the linear terms $-N+n+(N-n)$ cancel. Put $n=xN$ and $N-n=(1-x)N$. The terms in $\ln N$ cancel too, leaving $-N[x\ln x+(1-x)\ln(1-x)]$. The mixing free energy per site of the regular solution is therefore

$$g(x)=\Omega x(1-x)+kT\left[x\ln x+(1-x)\ln(1-x)\right],\qquad g(0)=0 .$$

## Why entropy wins at the dilute end

Differentiate. The energy gives $\Omega(1-2x)$. In the bracket, $x\ln x$ gives $\ln x+1$ and $(1-x)\ln(1-x)$ gives $-\ln(1-x)-1$. The ones cancel:

$$g'(x)=\Omega(1-2x)+kT\ln\frac{x}{1-x}.$$

As $x\to0$ the first term tends to the finite number $\Omega$, and the second tends to $-\infty$. So there is an interval next to $x=0$ where $g'<0$. Since $g$ starts from zero and falls there, it is negative there.

The divergence comes from counting. Adding one atom to $n$ dopants changes the entropy by

$$k\ln\frac{\binom N{n+1}}{\binom Nn}=k\ln\frac{N-n}{n+1}.$$

The first atom gains $k\ln N$. Later atoms gain less, because the number of free sites per dopant has dropped. Energy has no such dependence: an isolated dopant pays the same $\Omega$ however far away the next one is. At 1273 K, with $\Omega=0.6$ eV, the slopes in eV are:

| $x$ | energy | entropy part | total |
|---|---|---|---|
| $10^{-1}$ | 0.480 | −0.241 | 0.239 |
| $10^{-2}$ | 0.588 | −0.504 | 0.084 |
| $10^{-3}$ | 0.599 | −0.758 | −0.159 |
| $10^{-4}$ | 0.600 | −1.010 | −0.410 |
| $10^{-6}$ | 0.600 | −1.516 | −0.916 |

At the dilute end each tenfold dilution adds $kT\ln10=0.253$ eV to the entropy's side and almost nothing to the other.

**What the mixing energy must satisfy.** The regular form is not essential. Let the mixing energy per site be any $u(x)\le Cx$ with finite $C$. Since $(1-x)\ln(1-x)\le0$,

$$g(x)\le Cx+kT\,x\ln x=x\,(C+kT\ln x),$$

which is negative for $0<x<e^{-C/kT}$. What matters is the cost per dopant, $u/x$; a finite $u$ is not enough. A finite cost is sufficient, and entropy still wins against a cost that grows on dilution more slowly than $kT\ln(1/x)$, but not against one that grows faster. Take $u=a\sqrt x$, which is bounded but has infinite initial slope. The ratio of the leading entropy term to this energy is $(kT/a)\sqrt x\,|\ln x|$, which vanishes as $x\to0$, so energy wins. With $a=0.1$ eV, $x=10^{-6}$ and 1273 K, the energy is 0.1 meV per site and the total is still +0.098 meV. Such a law would mean a cost per dopant, $a/\sqrt x$, that grows without limit on dilution. The bond model has no such cost.

The rule also fails at $T=0$, where $g=\Omega x(1-x)>0$ for $\Omega>0$. Cooling at fixed $x$ eventually makes $g$ positive; diluting at fixed $T>0$ eventually makes it negative.

## How wide the window is

Write $w=\Omega/kT$ and take out a factor $x(1-x)$:

$$\frac{g}{kT}=x(1-x)\,[w-h(x)],\qquad h(x)=-\frac{\ln x}{1-x}-\frac{\ln(1-x)}{x}.$$

Mixing lowers the free energy where $h(x)>w$. For $0<x<1$ the first term of $h$ exceeds $-\ln x$, because $1/(1-x)>1$. The second exceeds 1, because $-\ln(1-x)>x$. Hence $h>1-\ln x$, and

$$g(x)<0\quad\text{whenever}\quad x\le e^{\,1-\Omega/kT},\; x<1 .$$

This window is guaranteed for $g$, with no dilute approximation. But $g$ rests on Stirling's formula, so it assumes many dopant atoms; for a single atom the exact condition is the stricter $1/N<e^{-\Omega/kT}$.

To see the whole range, note that

$$-\frac{\ln x}{1-x}=\int_0^1\frac{dt}{1-t+xt}.$$

The integrand has second derivative $2t^2/(1-t+xt)^3>0$ in $x$, so this function is convex. The other term of $h$ is its mirror image under $x\to1-x$. Thus $h$ is convex and symmetric, with its minimum at $x=\tfrac12$, where $h=2\ln2+2\ln2=4\ln2\approx2.77$. Two cases follow:

- If $w<4\ln2$, mixing beats the pure phases at every composition.
- If $w>4\ln2$, $g$ is negative up to a crossing $x_0<\tfrac12$, positive from there to $1-x_0$, and negative again beyond.

A negative $g$ does not make a uniform solution stable. The curvature is $g''/kT=-2w+1/[x(1-x)]$, which at $x=\tfrac12$ is $4-2w$. For $2<w<4\ln2$ the half-and-half solution beats the pure phases, yet splits into two solutions. The threshold $w=2$ belongs to random mixing; with correlations included, the bond model on a 12-neighbour lattice stays mixed up to $w\approx2.45$.

**Dilute limit.** For small $x$, $(1-x)\ln(1-x)\approx-x$, so

$$g\approx x\,(\Omega+kT\ln x-kT),\qquad g'\approx\Omega+kT\ln x .$$

Setting $g'=0$ gives the minimum, and setting $g=0$ gives the crossing:

$$x_b\approx e^{-\Omega/kT},\qquad g(x_b)\approx-kT\,x_b,\qquad x_0\approx e^{\,1-\Omega/kT}.$$

The depth follows because $\Omega+kT\ln x_b=0$ leaves $-kT$ in the bracket. To find the leading correction, write $g'=0$ as $\ln x=-w(1-2x)+\ln(1-x)\approx-w+(2w-1)x$. The dilute formula for $x_b$ is good when $(2w-1)x_b\ll1$.

The two fractions answer different questions. By symmetry a horizontal line touches $g$ at $x_b$ and at $1-x_b$, so $x_b$ is the solubility limit in this model. Up to $x_b$, each added atom lowers the free energy. Between $x_b$ and $x_0$ the uniform solution still beats the pure phases, but two solutions of compositions $x_b$ and $1-x_b$ do better. Just above $x_0$ even the pure phases are better.

## Silicon in a hafnium oxide gate film

Consider silicon on the hafnium sites of crystalline HfO$_2$. Take $\Omega=0.6$ eV (57.9 kJ/mol), a round assumed value. The model gives both pure phases the same lattice, whereas silica has a structure of its own. If part of the 0.6 eV is the cost of changing that structure, $x_b$ at 1273 K changes by less than 5% (up by a few tenths of a per cent for a small part, down by 4% if it is the whole), but the attraction between dopants is weaker than the full $\Omega$ implies. Two temperatures are compared at fixed $\Omega$: 573 K for deposition and 1273 K for an anneal.

| | 573 K | 1273 K |
|---|---|---|
| $kT$ (eV) | 0.0494 | 0.1097 |
| $\Omega/kT$ | 12.15 | 5.47 |
| $x_b$ | $5.3\times10^{-6}$ | $4.4\times10^{-3}$ |
| $x_0$ | $1.4\times10^{-5}$ | $1.2\times10^{-2}$ |

At 1273 K the dilute formula gives $x_b\approx e^{-5.47}=4.2\times10^{-3}$, about 4% below the full minimum. The correction $(2w-1)x_b\approx9.9\times0.0042=0.042$ accounts for this. The free energies at 1273 K, in meV per site, are:

| $x$ | energy | $-T\times$ entropy | total |
|---|---|---|---|
| $10^{-4}$ | 0.060 | −0.112 | −0.052 |
| $10^{-3}$ | 0.599 | −0.867 | −0.268 |
| $10^{-2}$ | 5.940 | −6.143 | −0.203 |
| $3\times10^{-2}$ | 17.46 | −14.78 | +2.68 |

At $x=10^{-2}$ the total is negative although the slope in the earlier table is positive: this composition lies between $x_b$ and $x_0$. The greatest gain, at $x_b$, is 0.47 meV per site, far less than $kT$. The sign is certain within the model, but the effect is small.

Raising the cost narrows the window without closing it. At 1273 K, $\Omega=1$ eV gives $x_0=3.0\times10^{-4}$, and $\Omega=2$ eV gives $3.3\times10^{-8}$. In the second case one atom needs a crystal of more than $8\times10^7$ sites before its entry pays.

## When the crystal is a single gate

A gate film of $20\times20\times2$ nm with roughly 29 Hf sites per nm$^3$ has $N=29\times800=23\,200$ sites. The smallest trace it can hold is one atom, for which $\ln N=10.05$:

$$\begin{aligned}573\ \text{K}:&\quad 0.600-0.0494\times10.05=+0.104\ \text{eV},\\1273\ \text{K}:&\quad 0.600-0.1097\times10.05=-0.503\ \text{eV}.\end{aligned}$$

At the anneal temperature the atom lowers the free energy. At the deposition temperature it raises it, since $e^{\Omega/kT}=1.9\times10^5$ sites would be needed. The general rule is not violated: it treats $x$ as continuous, and this gate cannot hold a fraction between zero and $1/N=4.3\times10^{-5}$, which is above $x_0$. The rule also assumes many dopant atoms. A gate of $10^5$ sites has $1/N$ below $x_0$, yet one atom still costs $0.600-0.0494\times11.51=+0.03$ eV, because Stirling's formula overstates the entropy of a few atoms.

The verdict changes again if the gate can exchange atoms with the pure dopant phase. Give each dopant the cost $\Omega$ and neglect interactions. The sum over all dopant numbers is then, by the binomial theorem,

$$\sum_n\binom Nn e^{-n\Omega/kT}=\left(1+e^{-\Omega/kT}\right)^N .$$

The grand potential, the free energy suited to such exchange, is $-NkT\ln(1+e^{-\Omega/kT})$. It is zero for a gate barred from taking dopant, and negative for every $N$ once exchange is allowed. The mean number of dopants is $N/(e^{\Omega/kT}+1)$. At 573 K this is 0.12 atoms, with a grand potential of −0.006 eV; at 1273 K it is 97 atoms. A mean of 0.12 implies that at most 12% of such gates hold any dopant. Across many gates the trace is present, though most gates have none.

## What the model leaves out

**Correlations.** Real dopants need not sit at random. Let the $M=\binom Nn$ arrangements have mixing energies $E_i$ with mean $\bar E$. The exponential is convex, so the mean of $e^{-E_i/kT}$ is at least $e^{-\bar E/kT}$, and

$$-kT\ln\sum_i e^{-E_i/kT}\le\bar E-kT\ln M .$$

The right side is the random-mixing result. Correlations can lower the free energy further but cannot undo the gain. This was tested by listing all arrangements of one to four dopants on a periodic $4\times4$ square lattice at 1273 K, with $e_{AA}=-1.00$ eV and $e_{BB}=e_{AB}=-0.70$ eV. The mean energy formula and the inequality both held.

Correlations do affect the numbers. If all of $\Omega$ is bond energy, bringing two dopants together removes two unlike bonds and so saves $2\Omega/z$, or 0.1 eV for $z=12$. At $x_b$ and 1273 K a dopant has on average $zx_b=0.053$ dopant neighbours if placement is random. To leading order in dilution the attraction multiplies this by $e^{0.1/0.1097}\approx2.5$, giving 0.13. Clustering is then noticeable, and $x_b$ should not be trusted to a few per cent.

**A competing compound.** Silicon can leave the solution as HfSiO$_4$ instead of silica. Let the compound form from the two oxides with free energy $\Delta G$ per formula unit, or $\Delta G/2$ per cation at $x=\tfrac12$. Equilibrium requires the tangent to $g$ to pass through that point:

$$g(x)+\left(\tfrac12-x\right)g'(x)=\tfrac12\Delta G .$$

For small $x$, $g-xg'$ is negligible, so $g'\approx\Delta G$ and $x\approx e^{-(\Omega-\Delta G)/kT}$. With an assumed $\Delta G=-0.1$ eV at 1273 K, the solubility falls from $4.4\times10^{-3}$ to $1.7\times10^{-3}$. The new reference adds a finite slope, so a trace still lowers the free energy.

**Vibrations.** An extra vibrational entropy of one $k$ per dopant lowers its cost by $kT$ and multiplies the dilute $x_b$ by $e\approx2.7$.

**Film faces.** Suppose a 0.3 nm layer at each face, together 30% of a 2 nm film, offers sites cheaper by 0.2 eV. Summing the weights of both kinds of site gives

$$\Delta F_1=\Omega-kT\ln\left[N\left(0.7+0.3\,e^{0.2\,\text{eV}/kT}\right)\right].$$

At 573 K this is −0.039 eV instead of +0.104 eV. The single-atom verdict at that temperature thus depends on an interface energy that the bulk model does not contain. So does the open-gate count: the same weights raise the mean from 0.12 to about 2.2 atoms, and most gates would then hold dopant.

**Charge.** A trivalent dopant on a Hf$^{4+}$ site, compensated by oxygen vacancies, brings half a vacancy with it. If the vacancies are free to wander, they add an entropy whose leading term is $-k(x/2)\ln x$ per Hf site. This also has a diverging slope, in the same direction. The conclusion stands if the cost of dopant plus compensation is finite, but the solubility formula changes.

**Time.** Assume a hopping barrier of 3 eV and $10^{13}$ attempts per second. The expected number of jumps per atom is then $1.5\times10^{-10}$ in an hour at 573 K and about 13 in one second at 1273 K. With these values an atom buried during deposition does not move, and its position reflects how the film was grown. During a one-second anneal, 13 uncorrelated jumps carry it about $\sqrt{13}\approx3.6$ jump lengths. With about 0.36 nm between neighbouring Hf sites this is 1.3 nm in three dimensions, or $1.3/\sqrt3\approx0.8$ nm along the film normal. In a 2 nm film, atoms near a face can then exchange with a layer touching it, but one second does not ensure equilibrium through the whole thickness, and a distant source is out of reach.

**Beside a real stack.** The film thickness, gate size and both temperatures are round values chosen for illustration. The cost of 0.6 eV is an assumption, not a measured value. Hafnium silicate films can be deposited amorphous with silicon fractions of tens of per cent, far above the $x_b$ found here for a crystal. The present numbers do not describe that amorphous state. Nor is $x_b$ at 1273 K a practical ceiling: crystalline silicon-doped HfO$_2$ films holding a few per cent silicon are made with brief hot anneals. For a crystalline film, the assumption most clearly broken at 573 K is equilibrium: with the barrier above, the silicon content is set by the deposition recipe and may exceed $5\times10^{-6}$ by orders of magnitude.

## What to do about it

**Do not read a positive substitution energy as zero solubility.** Compare it with $kT\ln(1/x)$ at the intended fraction. For an isolated dopant in equilibrium with its pure phase, a target $x$ is soluble if $\Omega\lesssim kT\ln(1/x)$. At 1273 K each decade of dilution buys 0.25 eV.

**Do not read a negative mixing free energy as solubility.** The limit is where the common tangent touches, near $e^{-\Omega/kT}$. The crossing $x_0$ lies higher by a factor of about $e$ in the dilute limit, and a competing compound lowers the limit further if it is stable against separation into the two solutions.

**Carry the uncertainty of the cost into the exponent.** An error of 0.1 eV in $\Omega$ changes the dilute solubility by a factor of 2.5 at 1273 K and of about 7.6 at 573 K.

**Treat purity as a matter of supply and time.** When a film can exchange atoms with a source of impurity, equilibrium favours a nonzero mean content for any finite cost. A large cost can make that content negligible, even below one atom per gate. If it is not negligible, the remedies include removing the source, separating it by a layer through which the impurity moves slowly, and making the hot step shorter or cooler. For a positive cost, cooling lowers both the equilibrium content and the rate of hopping.

The computed values are collected in the numerical output that follows.

## Table of computed values

```
Omega = 0.60 eV = 57.9 kJ/mol
threshold Omega/kT = 4 ln 2 = 2.7726
T = 573 K: kT = 0.04938 eV, Omega/kT = 12.151
  exp(-w) = 5.281e-06, exp(1-w) = 1.436e-05
  minimum x_b = 5.282e-06, crossing x_0 = 1.436e-05
  depth g(x_b) = -2.608e-04 meV per site
  sites needed for one atom to pay = 1.893e+05
T = 1273 K: kT = 0.10970 eV, Omega/kT = 5.470
  exp(-w) = 4.213e-03, exp(1-w) = 1.145e-02
  minimum x_b = 4.402e-03, crossing x_0 = 1.217e-02
  depth g(x_b) = -4.723e-01 meV per site
  sites needed for one atom to pay = 2.373e+02
At 1273 K, meV per site: energy, -T*entropy, total
  x = 1e-04: 0.0600, -0.1120, -0.0520
  x = 1e-03: 0.5994, -0.8674, -0.2680
  x = 1e-02: 5.9400, -6.1433, -0.2033
  x = 3e-02: 17.4600, -14.7810, 2.6790
At 1273 K, slopes in eV: energy, entropy part, total
  x = 1e-01: 0.4800, -0.2410, 0.2390
  x = 1e-02: 0.5880, -0.5041, 0.0839
  x = 1e-03: 0.5988, -0.7577, -0.1589
  x = 1e-04: 0.5999, -1.0104, -0.4105
  x = 1e-06: 0.6000, -1.5155, -0.9155
entropy slope per decade of x = 0.2526 eV
Omega = 1.0 eV, 1273 K: x_0 = 2.995e-04, sites needed = 9.10e+03
Omega = 2.0 eV, 1273 K: x_0 = 3.284e-08, sites needed = 8.28e+07
gate 20 x 20 x 2 nm, 29 sites/nm3: N = 23200
one atom in gate, 573 K: +0.104 eV
one atom in gate, 1273 K: -0.503 eV
open gate, 573 K: mean atoms = 0.123, grand potential = -0.0061 eV
open gate, 1273 K: mean atoms = 97.336, grand potential = -10.7001 eV
HfSiO4 at -0.1 eV (assumed): x limit, 1273 K = 1.728e-03
vibrational entropy of 1 k: x_b times 2.72
dopant neighbours at x_b, 1273 K: random 0.053, with attraction 0.131
face sites: share 0.30, cheaper by 0.2 eV
  one atom in gate, 573 K, with faces: -0.039 eV
hopping barrier 3.0 eV, attempts 1e+13 /s (assumed)
  jumps in 1 h at 573 K = 1.5e-10
  jumps in 1 s at 1273 K = 13.3
sqrt(x) energy, 0.1 eV prefactor, x = 1e-6: total = +0.0984 meV
```
